# Why GW gap opening changes band-edge masses: a two-band k.p account: a program that tests the result

```python
"""Band-edge masses in a two-band k.p model with a nonlocal self-energy.

Result under test: the interband part of the inverse mass is
    B = 2 u^2 / E1 + D,
E1 = corrected gap, u = corrected interband velocity, D = k^2 part of the
diagonal self-energy. Electron: 1/m_c = 1/m0 + B; hole: 1/m_h = -1/m0 + B.
Start: gap E0, velocity v, B0 = 2 v^2/E0. Gap opening: delta = (E1-E0)/E0.
Screened exchange uses W(q) = W0 exp(-q^2 b^2/2) and the valence projector.
All quantities are in SI units; conversions are made only for printing.
"""
import numpy as np
from scipy.constants import hbar, m_e, e as eV
from scipy.integrate import quad
from scipy.optimize import brentq

nm = 1e-9
E0 = 1.0 * eV
opening = 0.5 * eV
kp_energy = 20.0 * eV                    # 2 m0 v^2
b_main = 0.2 * nm
v = np.sqrt(kp_energy / (2 * m_e))
E1 = E0 + opening
delta = opening / E0
q0 = E0 / (2 * hbar * v)
B0 = 2 * v**2 / E0
sz = np.diag([1.0, -1.0])
sx = np.array([[0.0, 1.0], [1.0, 0.0]])
one = np.eye(2)


def h_start(k):
    k = np.asarray(k, dtype=float)[..., None, None]
    return (hbar * k)**2 / (2 * m_e) * one + E0 / 2 * sz + hbar * k * v * sx


def curvature(f):
    """Second derivative of an even function of k at 0, over hbar^2."""
    h = 0.02 * q0
    return (-30 * f(0.0) + 32 * f(h) - 2 * f(2 * h)) / (12 * h**2 * hbar**2)


def masses(h_of_k):
    """Electron and hole inverse masses from diagonalization."""
    inv_c = curvature(lambda k: np.linalg.eigvalsh(h_of_k(k))[1])
    inv_h = -curvature(lambda k: np.linalg.eigvalsh(h_of_k(k))[0])
    return inv_c, inv_h


def check_masses(h_of_k, B, tol=1e-5):
    inv_c, inv_h = masses(h_of_k)
    assert abs(inv_c / (1 / m_e + B) - 1) < tol
    assert abs(inv_h / (-1 / m_e + B) - 1) < tol


# Starting bands and a gap opening with unchanged velocity
B_gap = 2 * v**2 / E1
check_masses(h_start, B0)
check_masses(lambda k: h_start(k) + opening / 2 * sz, B_gap)

# Level repulsion at one small wave vector
k_show = 0.1 / nm


def repulsion(gap):
    return np.sqrt((gap / 2)**2 + (hbar * k_show * v)**2) - gap / 2


push0 = (hbar * k_show * v)**2 / E0
push1 = (hbar * k_show * v)**2 / E1
exact0 = np.linalg.eigvalsh(h_start(k_show))[1] - E0 / 2
exact0 -= (hbar * k_show)**2 / (2 * m_e)
assert abs(exact0 / repulsion(E0) - 1) < 1e-9
assert abs(push0 / exact0 - 1) < 0.02


# Rigid scissors shift of the k-dependent eigenstates
def h_scissors(k):
    vec = np.linalg.eigh(h_start(k))[1]
    return h_start(k) + opening / 2 * (vec @ sz[::-1, ::-1] @ vec.T)


step = 0.001 * q0
u_scissors = (h_scissors(step)[0, 1] - h_scissors(-step)[0, 1]) / (2 * step * hbar)
D_scissors = curvature(lambda k: h_scissors(k)[0, 0]) - 1 / m_e
assert abs(u_scissors / (v * E1 / E0) - 1) < 1e-5
assert abs(D_scissors / (-2 * v**2 * opening / E0**2) - 1) < 1e-5
check_masses(h_scissors, 2 * u_scissors**2 / E1 + D_scissors)
check_masses(h_scissors, B0)

# Velocity added by an attractive nonlocal kernel between sin(Gx) and cos(Gx)
cell = 0.5 * nm
G = 2 * np.pi / cell
strength = 5.0 * eV


def kernel_velocity(width):
    """Added velocity / (p/m0): commutator, k-derivative, closed form."""
    x = np.arange(64) * cell / 64
    s = np.linspace(-10 * width, 10 * width, 2001)
    weight = (cell / 64) * (s[1] - s[0])
    kern = -strength * np.exp(-s**2 / (2 * width**2)) / (np.sqrt(2 * np.pi) * width)
    pair = (2 / cell) * np.sin(G * x)[:, None] * np.cos(G * (x[:, None] + s))

    def element(factor):
        return np.sum(pair * kern * factor) * weight

    p_cv = -1j * hbar * np.sum(2 / cell * np.sin(G * x) * (-G * np.sin(G * x))) * cell / 64
    commutator = element(1j * s / hbar)
    dk = 1e-4 * G
    slope = (element(np.exp(1j * dk * s)) - element(np.exp(-1j * dk * s))) / (2 * dk * hbar)
    closed = m_e * strength * width**2 * np.exp(-(G * width)**2 / 2) / hbar**2
    return (commutator * m_e / p_cv).real, (slope * m_e / p_cv).real, closed


wide = kernel_velocity(0.1 * nm)
narrow = kernel_velocity(0.01 * nm)
for item in (wide, narrow):
    assert abs(item[0] / item[2] - 1) < 1e-6
    assert abs(item[1] / item[2] - 1) < 1e-5
assert 0 < narrow[0] < 0.05 * wide[0]


# Screened exchange: derived formulas
def exchange_formula(b):
    """u, D, W0, one-shot B, a, Ic, Is at fixed gap opening."""
    a = (q0 * b)**2 / 2
    top = 8 / np.sqrt(a)
    Ic = quad(lambda x: np.exp(-a * x * x) / np.sqrt(1 + x * x), 0, top,
              limit=300, epsabs=1e-12, epsrel=1e-10)[0]
    Is = quad(lambda x: np.exp(-a * x * x) / (1 + x * x)**1.5, 0, top,
              limit=300, epsabs=1e-12, epsrel=1e-10)[0]
    r = Is / Ic
    u = v * (1 + delta * r)
    D = -2 * a * delta * (1 - r) * B0
    W0 = 2 * np.pi * hbar * v * delta / Ic
    one_shot = B0 * (1 - delta + 2 * delta * r) + D
    return u, D, W0, one_shot, a, Ic, Is


def full_B(b):
    u, D = exchange_formula(b)[:2]
    return 2 * u**2 / E1 + D


# Screened exchange: direct sum over occupied states
def exchange_matrix(b, W0):
    dq = min(q0, 1 / b) / 12
    n = int(np.ceil(12 / (b * dq)))
    q = np.arange(-n, n + 1) * dq
    low = np.linalg.eigh(h_start(q))[1][:, :, 0]
    rho = low[:, :, None] * low[:, None, :]

    def sigma(k):
        W = W0 * np.exp(-((k - q) * b)**2 / 2)
        return -np.tensordot(W, rho, axes=(0, 0)) * dq / (2 * np.pi)
    return sigma


ranges = np.array([0.1, 0.2, 0.5, 1.0, 2.0, 40.0]) * nm
for b in ranges:
    u, D, W0, one_shot = exchange_formula(b)[:4]
    sigma = exchange_matrix(b, W0)
    levels = np.linalg.eigvalsh(h_start(0.0) + sigma(0.0))
    assert abs((levels[1] - levels[0]) / E1 - 1) < 1e-7
    slope = (sigma(step)[0, 1] - sigma(-step)[0, 1]) / (2 * step * hbar)
    assert abs((v + slope) / u - 1) < 1e-5
    check_masses(lambda k: h_start(k) + sigma(k), 2 * u**2 / E1 + D)

    def diagonal_energy(k):
        val, vec = np.linalg.eigh(h_start(k))
        return val[1] + vec[:, 1] @ sigma(k) @ vec[:, 1]
    assert abs(curvature(diagonal_energy) / (1 / m_e + one_shot) - 1) < 1e-5

u, D, W0, B_one, a_main, Ic, Is = exchange_formula(b_main)
B_vel = 2 * u**2 / E1
B_full = B_vel + D
assert v < u < v * np.sqrt(E1 / E0)
assert B_gap < B_full < B0
assert full_B(2.0 * nm) > B0                  # offset can be too large
assert abs(full_B(40 * nm) / B0 - 1) < 0.01   # scissors limit
b_cross = brentq(lambda b: full_B(b) / B0 - 1, b_main, 2 * nm)

print(f"Starting gap E0 = {E0/eV:.3f} eV")
print(f"Gap opening = {opening/eV:.3f} eV; corrected gap E1 = {E1/eV:.3f} eV")
print(f"k.p energy 2 m0 v^2 = {kp_energy/eV:.3f} eV")
print(f"Starting interband velocity v = {v:.4e} m/s")
print(f"Wave vector scale q0 = {q0*nm:.4f} 1/nm")
print(f"Sample wave vector = {k_show*nm:.3f} 1/nm")
print(f"Repulsion at sample k, gap E0, second order = {push0/eV*1e3:.3f} meV")
print(f"Repulsion at sample k, gap E0, exact = {exact0/eV*1e3:.3f} meV")
print(f"Repulsion at sample k, gap E1, second order = {push1/eV*1e3:.3f} meV")
print(f"Repulsion at sample k, gap E1, exact = {repulsion(E1)/eV*1e3:.3f} meV")
print(f"Kernel test: cell = {cell/nm:.2f} nm, strength S = {strength/eV:.2f} eV")
print(f"Added velocity/(p/m0), width 0.10 nm = {wide[0]:.4f}")
print(f"Added velocity/(p/m0), width 0.01 nm = {narrow[0]:.5f}")
print(f"Scissors: u/v = {u_scissors/v:.4f}, m0*D = {m_e*D_scissors:.4f}")
print(f"Scissors: m0*2u^2/E1 = {m_e*2*u_scissors**2/E1:.4f}")
print(f"Exchange range b = {b_main/nm:.3f} nm; a = {a_main:.5f}")
print(f"Exchange strength W0 = {W0/(eV*nm):.4f} eV nm")
print(f"Integrals Ic = {Ic:.4f}, Is = {Is:.4f}, ratio r = {Is/Ic:.4f}")
print(f"Corrected velocity u = {u:.4e} m/s; u/v = {u/v:.4f}")
print(f"Upper limit of u/v for partial offset at D=0: {np.sqrt(E1/E0):.4f}")
print(f"Diagonal curvature m0*D = {m_e*D:.4f}")
stages = [("start", B0), ("gap only", B_gap), ("gap + velocity", B_vel),
          ("full", B_full), ("one-shot diagonal", B_one)]
for name, B in stages:
    mc, mh = 1 / (1 + m_e * B), 1 / (m_e * B - 1)
    print(f"{name}: m0*B = {m_e*B:.4f}, B/B0 = {B/B0:.4f}, "
          f"m_c/m0 = {mc:.5f}, m_h/m0 = {mh:.5f}")
for name, B in stages[1:]:
    rise_c = (1 / m_e + B0) / (1 / m_e + B) - 1
    rise_h = (B0 - 1 / m_e) / (B - 1 / m_e) - 1
    print(f"{name}: mass rise, electron = {100*rise_c:.2f} %, hole = {100*rise_h:.2f} %")
print(f"Fraction of the fall in B undone = {(B_full-B_gap)/(B0-B_gap):.4f}")
for b in ranges:
    ub, Db = exchange_formula(b)[:2]
    print(f"Range b = {b/nm:.1f} nm: u/v = {ub/v:.4f}, D/B0 = {Db/B0:.4f}, "
          f"full B/B0 = {full_B(b)/B0:.4f}")
print(f"Crossover range where B = B0: {b_cross/nm:.4f} nm")
print("verified")
```

Output:

```
Starting gap E0 = 1.000 eV
Gap opening = 0.500 eV; corrected gap E1 = 1.500 eV
k.p energy 2 m0 v^2 = 20.000 eV
Starting interband velocity v = 1.3262e+06 m/s
Wave vector scale q0 = 0.5728 1/nm
Sample wave vector = 0.100 1/nm
Repulsion at sample k, gap E0, second order = 7.620 meV
Repulsion at sample k, gap E0, exact = 7.563 meV
Repulsion at sample k, gap E1, second order = 5.080 meV
Repulsion at sample k, gap E1, exact = 5.063 meV
Kernel test: cell = 0.50 nm, strength S = 5.00 eV
Added velocity/(p/m0), width 0.10 nm = 0.2979
Added velocity/(p/m0), width 0.01 nm = 0.00651
Scissors: u/v = 1.5000, m0*D = -10.0000
Scissors: m0*2u^2/E1 = 30.0000
Exchange range b = 0.200 nm; a = 0.00656
Exchange strength W0 = 0.9368 eV nm
Integrals Ic = 2.9274, Is = 0.9840, ratio r = 0.3362
Corrected velocity u = 1.5491e+06 m/s; u/v = 1.1681
Upper limit of u/v for partial offset at D=0: 1.2247
Diagonal curvature m0*D = -0.0871
start: m0*B = 20.0000, B/B0 = 1.0000, m_c/m0 = 0.04762, m_h/m0 = 0.05263
gap only: m0*B = 13.3333, B/B0 = 0.6667, m_c/m0 = 0.06977, m_h/m0 = 0.08108
gap + velocity: m0*B = 18.1920, B/B0 = 0.9096, m_c/m0 = 0.05211, m_h/m0 = 0.05817
full: m0*B = 18.1049, B/B0 = 0.9052, m_c/m0 = 0.05234, m_h/m0 = 0.05846
one-shot diagonal: m0*B = 16.6359, B/B0 = 0.8318, m_c/m0 = 0.05670, m_h/m0 = 0.06396
gap only: mass rise, electron = 46.51 %, hole = 54.05 %
gap + velocity: mass rise, electron = 9.42 %, hole = 10.52 %
full: mass rise, electron = 9.92 %, hole = 11.08 %
one-shot diagonal: mass rise, electron = 19.08 %, hole = 21.52 %
Fraction of the fall in B undone = 0.7157
Range b = 0.1 nm: u/v = 1.1376, D/B0 = -0.0012, full B/B0 = 0.8616
Range b = 0.2 nm: u/v = 1.1681, D/B0 = -0.0044, full B/B0 = 0.9052
Range b = 0.5 nm: u/v = 1.2290, D/B0 = -0.0222, full B/B0 = 0.9848
Range b = 1.0 nm: u/v = 1.2953, D/B0 = -0.0672, full B/B0 = 1.0513
Range b = 2.0 nm: u/v = 1.3730, D/B0 = -0.1667, full B/B0 = 1.0901
Range b = 40.0 nm: u/v = 1.4991, D/B0 = -0.4962, full B/B0 = 1.0019
Crossover range where B = B0: 0.5834 nm
verified
```
